\section*{Why 0002 hides edge and 11-20 hides screw dislocations in GaN}

\section*{Problem}

A c-plane GaN film contains straight threading dislocations along $[0001]$. Their Burgers vectors are of three kinds: edge, $\mathbf b=\tfrac13\langle11\bar20\rangle$; screw, $\mathbf b=\pm[0001]$; and mixed, $\mathbf b=\tfrac13\langle11\bar23\rangle$. A cross-section foil is cut so that its faces are parallel to the lines. It is imaged in two-beam conditions with the beam close to $[1\bar100]$, first with $\mathbf g=0002$ and then with $\mathbf g=11\bar20$.

(a) Which kinds are hidden in each image?

(b) Would $\mathbf g=1\bar100$, with the beam along $[11\bar20]$, hide an edge dislocation with $\mathbf b=\tfrac13[11\bar20]$? Does a screw dislocation keep its behaviour in $11\bar20$ when a plan-view foil shows it end-on?

(c) Along $20\,\mu$m of a foil 200 nm thick, 16 lines are seen in $0002$, 44 in $11\bar20$, and 12 of these appear in both images. Find the density of each kind.

\section*{A tempting solution}

A dislocation is invisible when $\mathbf g\cdot\mathbf b=0$. An edge Burgers vector is perpendicular to $0002$ and a screw Burgers vector is perpendicular to $11\bar20$, which settles (a). For (b), $1\bar100$ is perpendicular to $[11\bar20]$, so that edge dislocation is hidden too. The foil orientation does not enter $\mathbf g\cdot\mathbf b$, so the screw stays hidden in plan view. For (c), the 44 lines are edges and the 16 are screws, 60 in all.

\section*{Where it fails}

The electrons respond to the displacement field $\mathbf R$, and $\mathbf b$ is merely the amount by which $\mathbf R$ grows on a circuit around the line. The condition $\mathbf g\cdot\mathbf b=0$ removes the multivalued part of $\mathbf g\cdot\mathbf R$ and can leave a single-valued part. The answer to (a) happens to survive, but its argument is incomplete, and both answers to (b) are wrong. The count in (c) also enters each mixed line twice.

\section*{Right solution}

\subsection*{What the image responds to}

Let $\zeta$ be depth along the beam, $\xi$ the extinction distance and $s$ the deviation parameter; $\mathbf g$ carries no factor $2\pi$. Displacing the lattice by $\mathbf R$ multiplies the Fourier component $\mathbf g$ of the crystal potential by $e^{-2\pi i\mathbf g\cdot\mathbf R}$. In the column approximation, without absorption, the direct and diffracted amplitudes obey
\begin{align}
\phi_0'&=\frac{i\pi}{\xi}\,\phi_g\,e^{2\pi i(s\zeta+\mathbf g\cdot\mathbf R)}, &
\phi_g'&=\frac{i\pi}{\xi}\,\phi_0\,e^{-2\pi i(s\zeta+\mathbf g\cdot\mathbf R)} .
\end{align}
Put $\Phi=\phi_g e^{2\pi i(s\zeta+\mathbf g\cdot\mathbf R)}$, which has the same modulus as $\phi_g$. The product rule gives
\begin{align}
\phi_0'&=\frac{i\pi}{\xi}\Phi, &
\Phi'&=\frac{i\pi}{\xi}\phi_0+2\pi i\Big[s+\frac{d(\mathbf g\cdot\mathbf R)}{d\zeta}\Big]\Phi .
\end{align}
If $\mathbf g\cdot\mathbf R$ is constant along every column, these are the equations of perfect crystal and the dislocation has no contrast.

\subsection*{The isotropic displacement field}

Let $\hat{\mathbf l}$ be the line direction, $\mathbf b_e=\mathbf b-(\mathbf b\cdot\hat{\mathbf l})\hat{\mathbf l}$ the edge part, and $r,\theta$ polar coordinates about the line, with $\theta$ measured from $\mathbf b_e$. The field is
\begin{equation}
\mathbf R=\frac1{2\pi}\left\{\mathbf b\,\theta+\frac{\mathbf b_e\sin2\theta+(\mathbf b\times\hat{\mathbf l})\,[2(1-2\nu)\ln r+\cos2\theta]}{4(1-\nu)}\right\}. \label{field}
\end{equation}
One circuit adds $2\pi$ to $\theta$ and hence $\mathbf b$ to $\mathbf R$, as required. The part along $\hat{\mathbf l}$ is proportional to $\theta$, which is harmonic, so it is in equilibrium; its only stress is $\sigma_{\theta l}$, which puts no traction on a cylinder around the line.

For the edge part take $x$ along $\mathbf b_e$, so that $\mathbf b\times\hat{\mathbf l}=-b_e\hat{\mathbf y}$, and drop the factor $b_e/2\pi$. Using $\cos\theta\sin2\theta-\sin\theta\cos2\theta=\sin\theta$,
\begin{equation}
\nabla\cdot\mathbf R=\frac{\sin\theta}{r}\left[-1+\frac{2-2(1-2\nu)}{4(1-\nu)}\right]=-\frac{1-2\nu}{1-\nu}\,\frac{\sin\theta}{r}.
\end{equation}
Since $\nabla(\sin\theta/r)=(-\sin2\theta,\cos2\theta)/r^2$, and $\nabla^2$ multiplies $\sin2\theta$ and $\cos2\theta$ by $-4/r^2$,
\begin{align}
(1-2\nu)\nabla^2\mathbf R&=\frac{1-2\nu}{(1-\nu)r^2}(-\sin2\theta,\ \cos2\theta),\\
\nabla(\nabla\cdot\mathbf R)&=\frac{1-2\nu}{(1-\nu)r^2}(\sin2\theta,\ -\cos2\theta).
\end{align}
Their sum vanishes, which is the equilibrium equation.

The core must also exert no net force. With shear modulus $\mu$, Hooke's law gives $\sigma_{xy}=\mu\cos\theta\cos2\theta/[(1-\nu)r]$ and $\sigma_{yy}=\mu\sin\theta\cos2\theta/[(1-\nu)r]$. The $y$ force on a cylinder is therefore proportional to $\oint(\cos^2\theta+\sin^2\theta)\cos2\theta\,d\theta=0$. The $x$ force vanishes because its integrand is odd in $\theta$.

These conditions fix the strain among fields whose strain falls as $1/r$. The difference of two such fields is $\mathbf a\ln r+\mathbf F(\theta)$ with $\mathbf F$ periodic. Its elastic energy between two cylinders is half the difference of the boundary work. The $\mathbf F$ terms cancel, because traction times $r$ is the same on both, and the $\mathbf a$ term multiplies the zero net force. The strain of the difference is thus zero.

\subsection*{The criteria}

Take the scalar product of \eqref{field} with $\mathbf g$. A circuit shows that $\mathbf g\cdot\mathbf R$ can be constant in space only if $\mathbf g\cdot\mathbf b=0$. The remaining functions $\sin2\theta$ and $2(1-2\nu)\ln r+\cos2\theta$ are independent, so their coefficients must vanish too:
\begin{equation}
\mathbf g\cdot\mathbf b=0,\qquad \mathbf g\cdot\mathbf b_e=0,\qquad \mathbf g\cdot(\mathbf b\times\hat{\mathbf l})=0. \label{crit}
\end{equation}

\subsection*{(a) The two reflections}

Write $\mathbf b=u\mathbf a_1+v\mathbf a_2+t\mathbf a_3+w\mathbf c$ with $\mathbf a_3=-(\mathbf a_1+\mathbf a_2)$. For a reflection $hkim$, $\mathbf g\cdot\mathbf a_1=h$, $\mathbf g\cdot\mathbf a_2=k$, $\mathbf g\cdot\mathbf a_3=-(h+k)=i$ and $\mathbf g\cdot\mathbf c=m$. Hence $\mathbf g\cdot\mathbf b=hu+kv+it+mw$.

\emph{Edge.} Here $\mathbf b=\mathbf b_e$ and $\mathbf b\times\hat{\mathbf l}$ both lie in the basal plane, while $0002$ points along $\mathbf c$. All three products in \eqref{crit} vanish, so $0002$ hides every edge variant. In $11\bar20$ the variants $\tfrac13[11\bar20]$, $\tfrac13[2\bar1\bar10]$ and $\tfrac13[\bar12\bar10]$ give
\[
\tfrac13(1+1+4)=2,\qquad \tfrac13(2-1+2)=1,\qquad \tfrac13(-1+2+2)=1 ,
\]
and reversing $\mathbf b$ changes only the sign. None meets the criteria.

\emph{Screw.} Here $\mathbf b\parallel\hat{\mathbf l}$, so $\mathbf b_e=0$ and $\mathbf b\times\hat{\mathbf l}=0$. In $11\bar20$ also $\mathbf g\cdot\mathbf b=0$, and the screw is hidden. In $0002$, $|\mathbf g\cdot\mathbf b|=2$.

\emph{Mixed.} The $c$ part gives $|\mathbf g\cdot\mathbf b|=2$ in $0002$ and the basal part gives 2 or 1 in $11\bar20$, so neither image hides it.

GaN is hexagonal, but within linear elasticity this does not spoil the result. For a line along $\mathbf c$ the field does not vary along the line, and the basal mirror symmetry of the elastic tensor separates the displacement along $\mathbf c$ from the basal displacement. The former obeys $C_{44}\nabla^2R_c=0$. The latter obeys isotropic equations with $\lambda=C_{12}$ and $\mu=(C_{11}-C_{12})/2$, hence
\begin{equation}
\nu=\frac{\lambda}{2(\lambda+\mu)}=\frac{C_{12}}{C_{11}+C_{12}}=\frac{140}{370+140}=0.2745 .
\end{equation}
Traction-free faces parallel to the line separate in the same way, so they give an edge no displacement along $\mathbf c$ and a screw none in the basal plane.

Images were computed with $\xi=60$ nm for all reflections, $s=0.010$ nm$^{-1}$, and the line at mid-depth with its infinite-medium field. Contrast means the largest change of diffracted intensity from the perfect-crystal value 0.088, with the incident intensity equal to 1:

\begin{center}
\begin{tabular}{lcc}
 & $0002$ & $11\bar20$\\
edge & below $10^{-9}$ & 0.84 to 0.86\\
screw & 0.79 & below $10^{-9}$\\
mixed & 0.79 & 0.84 to 0.86
\end{tabular}
\end{center}

The mixed line repeats the screw value in $0002$ and the edge values in $11\bar20$, because the fields add and each $\mathbf g$ senses one part alone. Contrast is not proportional to $|\mathbf g\cdot\mathbf b|$: the values 2 and 1 give 0.860 and 0.837.

\subsection*{(b) Two cases where $\mathbf g\cdot\mathbf b=0$ is not enough}

For $\mathbf g=1\bar100$ and $\mathbf b=\tfrac13[11\bar20]$, $\mathbf g\cdot\mathbf b=\tfrac13(1-1)=0$. But $\mathbf b\times\hat{\mathbf l}$ has length $a$ and is parallel to $\mathbf g$, whose length is $2/(\sqrt3a)$. Thus $|\mathbf g\cdot(\mathbf b\times\hat{\mathbf l})|=2/\sqrt3=1.155$. Physically, the planes are bent near the edge of the extra half-plane although the circuit closes on them. With the line at mid-depth the computed contrast is 0.275 on columns 2 nm apart (0.276 on a finer mesh), so the edge is not hidden. The value belongs to this depth and this $s$ (the same infinite-medium field gives about 0.08 at a depth of 80 nm and 0.49 at 15 nm); it does not show that the residual contrast is strong in every image.

The end-on screw fails for another reason. Its stress $\sigma_{\theta c}=\mu b/(2\pi r)$ acts on the foil faces, which must be free. For one face at depth $Z=0$ the relaxation is a twist,
\begin{equation}
u_\theta=\frac b{2\pi}f(Z),\qquad f(Z)=\frac{\rho-Z}{r},\qquad \rho=\sqrt{r^2+Z^2}.
\end{equation}
Its slope at the face is $f'(0)=-1/r$, which cancels the stress. It is also in equilibrium. Indeed $f=-\partial_r H$ with $H=Z\ln(\rho+Z)-\rho$, and $\nabla^2H=2/\rho-2/\rho=0$. The $r$ derivative of an axially symmetric harmonic function satisfies the torsion equation $\nabla^2u_\theta-u_\theta/r^2=0$.

For two faces a distance $T$ apart,
\begin{equation}
u_\theta=\frac b{2\pi}\sum_{n\ge0}(-1)^n\,[f(\zeta+nT)-f(T-\zeta+nT)] .
\end{equation}
At $\zeta=0$ the slopes $(-1)^n[f'(nT)+f'((n+1)T)]$ telescope to $f'(0)$, and the other face follows by antisymmetry.

This basal displacement is seen by $11\bar20$. At a single face $f=1$, so in isotropic elasticity the phase reaches
\begin{equation}
\frac{|\mathbf g|\,b}{2\pi}=\frac{6.2696\times0.519}{2\pi}=0.518\ \text{cycles}.
\end{equation}
For the 200 nm plate, in isotropic elasticity and with the same $\xi$ and $s$, the contrast is 0.88. With the hexagonal constants, depth is scaled by $\sqrt{C_{66}/C_{44}}$, where $C_{66}=(C_{11}-C_{12})/2$, and the twist is divided by the same factor; the phase becomes 0.483 cycles and the contrast 0.86. The screw is plainly visible in plan view.

\subsection*{(c) Densities}

Lines seen in both images are mixed. This leaves $44-12=32$ edges and $16-12=4$ screws, 48 lines in all. The area normal to the lines is $(20\times10^{-4}\ \text{cm})(200\times10^{-7}\ \text{cm})=4.0\times10^{-8}$ cm$^2$. Therefore
\begin{align}
n_{\rm edge}&=32/(4.0\times10^{-8})=8\times10^{8}\ \text{cm}^{-2}\quad(\pm18\%),\\
n_{\rm mixed}&=12/(4.0\times10^{-8})=3\times10^{8}\ \text{cm}^{-2}\quad(\pm29\%),\\
n_{\rm screw}&=4/(4.0\times10^{-8})=1\times10^{8}\ \text{cm}^{-2}\quad(\pm50\%).
\end{align}
The errors are $1/\sqrt N$ relative to each density, for independently placed lines. The total is $1.2\times10^9$ cm$^{-2}$. The tempting count gave 16 screws instead of 4.

\section*{Beside a real film}

The lattice and elastic constants are rough values for GaN, and the line counts are chosen. The total lies within the rough range $10^8$ to $10^{10}$ cm$^{-2}$ for films on foreign substrates such as sapphire. The common $\xi$ is a simplification, so the contrasts of different reflections should not be ranked against experiment. Absorption, further beams and the nonlinear core are omitted. So is piezoelectricity: a charged edge line with potential $\varphi$ is displaced along $\mathbf c$ by about $|e_{15}\varphi|/C_{44}$. For one electron per $c$, $|e_{15}|\approx0.3$ C\,m$^{-2}$ and screening lengths of 5 to 60 nm, this leaves a contrast in $0002$ of roughly 0.001 to 0.03, depending on depth and screening.

Real lines also lean away from $\mathbf c$. Then $\mathbf b_e$ or $\mathbf b\times\hat{\mathbf l}$ acquires a component along $\mathbf g$ and \eqref{crit} fails. For a tilt of $5^\circ$ towards $[11\bar20]$, with the line at mid-depth and face relaxation neglected, the contrast is at most 0.009 for the edge variants in $0002$ and is 0.022 for the screw in $11\bar20$; nearer a face, where the neglected relaxation matters most, the same field gives up to 0.030 for the edges and 0.032 for the screw. The mid-depth values are about 10\% and 25\% of the perfect-crystal intensity, which at 200 nm lies near a thickness-fringe minimum; at 180 nm the ratios are about 4\% and 10\%. Whether such lines are noticed depends on the local thickness. If all four screws were counted as visible in $11\bar20$, they would be classed as mixed: the mixed density would rise from 3 to $4\times10^8$ cm$^{-2}$ and the screw density would fall to zero, with the total unchanged. Weak contrast should therefore be judged against that of clearly visible lines in the same image. The remaining values are in the numerical output.

\section*{Calculated quantities}
\begin{verbatim}
lattice a, c = 0.319, 0.519 nm (rough)
C11 C12 C13 C33 C44 = 370 140 100 390 100 GPa (rough)
effective Poisson ratio C12/(C11+C12) = 0.2745
foil thickness = 200 nm, extinction distance = 60 nm
deviation s = 0.010 1/nm, s*xi = 0.60
|g| for 0002 = 3.8536 1/nm
|g| for 11-20 = 6.2696 1/nm
|b| edge = 0.3190 nm
|b| screw = 0.5190 nm
|b| mixed = 0.6092 nm
relative field error, isotropic, general line = 3.7e-10
relative field error, hexagonal, c line = 9.6e-10
perfect-crystal diffracted intensity = 0.0884 (incident = 1)
edge column at 8 nm: slices 0.52225, ODE 0.52220
peak contrast = max |I - I_perfect|, incident = 1, columns to 59 nm
variants in order: a-part 1/3[11-20], 1/3[2-1-10], 1/3[-12-10]
edge  0002  |g.b| = 0 0 0; contrast = <1e-9 <1e-9 <1e-9
edge  11-20 |g.b| = 2 1 1; contrast = 0.860 0.837 0.837
screw 0002  |g.b| = 2; contrast = 0.790
screw 11-20 |g.b| = 0; contrast = <1e-9
mixed 0002  |g.b| = 2 2 2; contrast = 0.790 0.790 0.790
mixed 11-20 |g.b| = 2 1 1; contrast = 0.860 0.837 0.837
1-100, b=1/3[11-20]: |g.b| = 0.000, |g.(b x l)| = 1.155
1-100 residual peak contrast = 0.275
line tilt = 5 degrees from c, towards [11-20]
tilted edge in 0002, largest contrast = 0.0090
tilted screw in 11-20, contrast = 0.0223
plan-view screw: |g| b/(2 pi) = 0.518 cycles
plan-view screw in 11-20, contrast = 0.878
counted foil length = 20 um, area = 4.0e-08 cm^2
lines seen: 0002 16, 11-20 44, both 12
edge: 32 lines, density = 8.00e+08 cm^-2, counting error = 18 %
screw: 4 lines, density = 1.00e+08 cm^-2, counting error = 50 %
mixed: 12 lines, density = 3.00e+08 cm^-2, counting error = 29 %
total: 48 lines, density = 1.20e+09 cm^-2
mean spacing along foil = 417 nm
\end{verbatim}
